# Why does the polaron splitting at $\omega_c=\omega_{\rm LO}$ scale as $\sqrt{\alpha}$ in two dimensions?

**Question.** I describe an InGaAs layer on InP as a two-dimensional electron gas in a perpendicular magnetic field, with Fröhlich coupling to LO phonons. When the cyclotron frequency $\omega_c$ equals the phonon frequency $\omega$, the level "$n=1$, no phonon" crosses "$n=0$, one phonon". How do I get the splitting, with its prefactor, when the one-phonon level is hugely degenerate? What happens to the lower branch at high field? And what changes if my layer has two LO modes?

## Answer

For one mode, the degenerate problem reduces to a two-level problem with

$$M^2=\frac{\alpha}{4}\sqrt{\frac{\pi\omega_c}{\omega}}\,(\hbar\omega)^2 ,$$

so the splitting at $\omega_c=\omega$ is $2M=\pi^{1/4}\alpha^{1/2}\hbar\omega$. The square root appears because the coupling acts in first order between crossing levels, and $M$ itself is proportional to $\sqrt\alpha$. The lower branch stays below $E_0+\hbar\omega$ and approaches it at high field. Two modes give a three-level problem.

### Premises

1. The electron has a parabolic band of mass $m$, its spin is ignored, and it moves in the plane $z=0$ (a layer of zero thickness).
2. The phonons are bulk modes without dispersion, in a large periodic volume $V=AL$, where $A$ is the layer area. No phonon is thermally excited.
3. The interaction is
$$H_{\rm int}=\sum_{\mathbf q}\left(V_q a_{\mathbf q}e^{i\mathbf Q\cdot\mathbf r}+V_q^* a^\dagger_{\mathbf q}e^{-i\mathbf Q\cdot\mathbf r}\right),\qquad |V_q|^2=(\hbar\omega)^2\,\frac{4\pi\alpha r_p}{V q^2},$$
with $\mathbf q=(\mathbf Q,q_z)$ and $r_p=\sqrt{\hbar/(2m\omega)}$. This fixes the convention for $\alpha$.
4. The states kept are $n=1$ without a phonon and $n=0$ with one phonon. All results below belong to this truncated space.

The Landau levels are $E_n=(n+\tfrac12)\hbar\omega_c$, with $\omega_c=eB/m$ and magnetic length $l=\sqrt{\hbar/(m\omega_c)}$.

### Step 1: Separate the orbit from its centre

Write $\mathbf r=\mathbf R+\boldsymbol\xi$, where $\mathbf R$ is the guiding centre and $\boldsymbol\xi$ the cyclotron coordinate. The components of $\mathbf R$ commute with those of $\boldsymbol\xi$. For a field along $-z$, $[\xi_x,\xi_y]=il^2$, so we may set

$$\xi_x=\frac{l}{\sqrt2}(b+b^\dagger),\qquad \xi_y=\frac{l}{i\sqrt2}(b-b^\dagger),\qquad [b,b^\dagger]=1 .$$

The kinetic energy $\tfrac12m\omega_c^2\xi^2$ then equals $\hbar\omega_c(b^\dagger b+\tfrac12)$, so $b$ lowers the Landau index. With $\beta=l(Q_x+iQ_y)/\sqrt2$,

$$e^{-i\mathbf Q\cdot\boldsymbol\xi}=e^{-i(\beta b^\dagger+\beta^* b)}=e^{-|\beta|^2/2}\,e^{-i\beta b^\dagger}e^{-i\beta^* b}.$$

The last form follows from the Baker–Campbell–Hausdorff formula, since the commutator of the two exponents is a number. Between $n=1$ and $n=0$, only the term linear in $b$ survives:

$$\langle0|e^{-i\mathbf Q\cdot\boldsymbol\xi}|1\rangle=-i\beta^*e^{-|\beta|^2/2},\qquad
|\langle0|e^{-i\mathbf Q\cdot\boldsymbol\xi}|1\rangle|^2=\frac{Q^2l^2}{2}e^{-Q^2l^2/2}.$$

### Step 2: Reduce the degenerate level to one partner state

Let $|X\rangle$ be an orthonormal basis of guiding-centre states. Acting with $H_{\rm int}$ on $|1,X;\text{vac}\rangle$ and keeping $n=0$ gives

$$M|\chi_X\rangle=\sum_{\mathbf q}V_q^*\,\langle0|e^{-i\mathbf Q\cdot\boldsymbol\xi}|1\rangle\;|0\rangle\otimes e^{-i\mathbf Q\cdot\mathbf R}|X\rangle\otimes|1_{\mathbf q}\rangle .$$

Here $M>0$ is defined so that $|\chi_X\rangle$ is normalised. States with different phonon wave vectors are orthogonal, hence

$$M^2\langle\chi_{X'}|\chi_X\rangle=\sum_{\mathbf q}|V_q|^2\,|\langle0|e^{-i\mathbf Q\cdot\boldsymbol\xi}|1\rangle|^2\,\langle X'|e^{i\mathbf Q\cdot\mathbf R}e^{-i\mathbf Q\cdot\mathbf R}|X\rangle .$$

The two guiding-centre exponentials multiply to one, leaving $\delta_{X'X}$. So each $|1,X;\text{vac}\rangle$ has its own partner $|\chi_X\rangle$, different partners are orthogonal, and $M$ does not depend on $X$. One-phonon states orthogonal to all partners are uncoupled and remain at $E_0+\hbar\omega$. The interaction changes the phonon number by one, so it has no matrix elements within the one-phonon level.

### Step 3: Evaluate the coupling

First sum over $q_z$:

$$\sum_{q_z}\frac1{Q^2+q_z^2}=L\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\frac1{Q^2+q_z^2}=\frac{L}{2Q}.$$

The effective squared coupling in the plane is therefore $(\hbar\omega)^2\,2\pi\alpha r_p/(AQ)$. Replacing the sum over $\mathbf Q$ by $A\int Q\,dQ/(2\pi)$, we find

$$M^2=(\hbar\omega)^2\alpha r_p\int_0^\infty dQ\,\frac{Q^2l^2}{2}e^{-Q^2l^2/2}
=(\hbar\omega)^2\,\alpha\,\frac{r_p}{l}\,\frac{\sqrt{2\pi}}{4}.$$

Since $r_p/l=\sqrt{\omega_c/(2\omega)}$, this is

$$M^2=\frac{\alpha}{4}\sqrt{\frac{\pi\omega_c}{\omega}}\,(\hbar\omega)^2 .$$

### Step 4: Solve the two-level problem

Measure energies from $E_0$ and call them $\Delta$. In the basis $|1,X;\text{vac}\rangle,\ |\chi_X\rangle$,

$$H=\begin{pmatrix}\hbar\omega_c&M\\M&\hbar\omega\end{pmatrix},\qquad(\Delta-\hbar\omega_c)(\Delta-\hbar\omega)=M^2,$$

$$\Delta_\pm=\frac{\hbar(\omega_c+\omega)}2\pm\sqrt{\frac{\hbar^2(\omega_c-\omega)^2}{4}+M^2}.$$

At $\omega_c=\omega$ the first term under the root vanishes, and

$$\boxed{\Delta_+-\Delta_-=2M=\pi^{1/4}\alpha^{1/2}\hbar\omega}$$

This is the separation where the uncoupled levels cross. It is not the minimum over field: at that point $(\omega_c-\omega)^2$ is stationary while $M^2$ still grows with $\omega_c$.

### Step 5: Follow the lower branch to high field

The square root exceeds $\hbar|\omega_c-\omega|/2$, so $\Delta_-<\hbar\omega$ at every field. For $\omega_c>\omega$, the secular equation gives

$$0<\hbar\omega-\Delta_-=\frac{M^2}{\hbar\omega_c-\Delta_-}<\frac{M^2}{\hbar(\omega_c-\omega)} .$$

The coupling $M^2$ grows as $\sqrt{\omega_c}$, but the denominator grows as $\omega_c$. Hence, for $\omega_c\gg\omega$ at fixed $\alpha$,

$$\hbar\omega-\Delta_-\;\to\;\frac{\sqrt\pi\,\alpha}{4}\sqrt{\frac{\omega}{\omega_c}}\;\hbar\omega .$$

The lower branch is pinned: it approaches $E_0+\hbar\omega$ from below.

### Step 6: Add the second LO mode

Let the modes have $\omega_1<\omega_2$ and separate couplings $\alpha_1,\alpha_2$, each defined as in premise 3 with its own frequency. Phonons of different modes are orthogonal, so Step 2 gives one partner state per mode, and

$$H=\begin{pmatrix}\hbar\omega_c&M_1&M_2\\M_1&\hbar\omega_1&0\\M_2&0&\hbar\omega_2\end{pmatrix},\qquad M_j^2=\frac{\alpha_j}{4}\sqrt{\frac{\pi\omega_c}{\omega_j}}(\hbar\omega_j)^2 .$$

Eliminating the phonon amplitudes gives

$$F(\Delta)=\Delta-\hbar\omega_c-\sum_{j=1}^{2}\frac{M_j^2}{\Delta-\hbar\omega_j}=0 .$$

Between its poles $F$ has positive slope, and it runs from $-\infty$ to $+\infty$ in each of the three intervals. So there is one level below $\hbar\omega_1$, one between the phonon energies, and one above $\hbar\omega_2$. For the lowest level, replacing $\hbar\omega_2-\Delta$ by the smaller $\hbar\omega_1-\Delta$ gives, when $\omega_c>\omega_1$,

$$0<\hbar\omega_1-\Delta_1<\frac{M_1^2+M_2^2}{\hbar(\omega_c-\omega_1)} .$$

The right side again vanishes at high field, so the lowest branch is pinned below the lower phonon energy.

### Numerical illustration: a two-mode layer

Take a model layer of the InGaAs-on-InP kind. Its parameters are assumed: a mass of 0.04 free-electron masses, phonon energies of 28 and 34 meV, and couplings $\alpha_1=$ 0.01 and $\alpha_2=$ 0.03. Tune the field to the upper mode, then triple it. Diagonalising the three-level matrix gives these energies above $E_0$:

| $\omega_c/\omega_2$ | $B$ (T) | $\Delta_1$ (meV) | $\Delta_2$ (meV) | $\Delta_3$ (meV) |
|---|---|---|---|---|
| 1 | 11.7 | 27.17 | 30.72 | 38.11 |
| 3 | 35.2 | 27.90 | 33.62 | 102.48 |

At $\omega_c=\omega_2$, the one-mode formula applied to the upper mode predicts a splitting of 7.84 meV. That exceeds the 6.00 meV between the two phonon energies. With the lower mode included, the separation across $\hbar\omega_2$ is $\Delta_3-\Delta_2=$ 7.39 meV. Tripling the field reduces the distance of the lowest branch below $\hbar\omega_1$ from 0.83 to 0.095 meV, which is the pinning derived above.